# Finding Competing DFT+U Minima by Imposing and Releasing Occupation Matrices

## What goes wrong

A Hubbard-corrected calculation that reaches self-consistency may have found the wrong electronic state. In the four-atom hydrogen chain treated below, a start with equal spin densities converges to a solution 4.78 eV above the best one found. Nothing in the convergence record reveals this. Energy differences between structures, defects or magnetic orders can then compare different electronic branches.

The remedy is to impose a chosen occupation matrix for a while, remove it, and rank what survives. Three points decide whether the result can be trusted: what the imposed calculation minimises, whether the release goes downhill, and whether the final state is a minimum.

## Energy and conventions

Let $\rho^\sigma$ be the one-particle density matrix of spin $\sigma$. On each correlated site choose fixed orthonormal projectors $|\phi_\mu\rangle$ and define

$$n_{\mu\nu}=\langle\phi_\mu|\rho^\sigma|\phi_\nu\rangle .$$

There is one matrix $n$ per site and spin, taken real and symmetric here. The energy is

$$E[\rho]=E_b[\rho]+\frac U2\sum \mathrm{Tr}(n-n^2),$$

where $E_b$ is the base density functional, $U>0$ is the effective Hubbard parameter, and the sum runs over sites and spins. The correction vanishes when every eigenvalue of $n$ is 0 or 1, and it penalises fractional values.

For a small change $dn$, the cyclic property of the trace gives $d\,\mathrm{Tr}\,n^2=2\,\mathrm{Tr}(n\,dn)$, so

$$dE_U=\frac U2\mathrm{Tr}(dn-2n\,dn)=\mathrm{Tr}\!\left[U\left(\tfrac12-n\right)dn\right].$$

The potential matrix is therefore $U(\tfrac12-n)$. It attracts occupied orbitals and repels empty ones, so it tends to stabilise whichever pattern is already occupied.

## What an imposed matrix does

Replace $n$ in the potential by a chosen symmetric matrix $m$. To find the energy that this potential minimises, add a squared distance to the correction:

$$\begin{aligned}
&\frac U2\mathrm{Tr}(n-n^2)+\frac U2\mathrm{Tr}(n-m)^2\\
&=\frac U2\mathrm{Tr}(n-n^2+n^2-2nm+m^2)\\
&=\frac U2\mathrm{Tr}(n-2nm+m^2).
\end{aligned}$$

The quadratic terms in $n$ cancel, and the derivative of what remains is $U(\tfrac12-m)$. The imposed calculation thus makes stationary

$$G[\rho;m]=E[\rho]+\frac U2\sum\|n-m\|^2,\qquad \|A\|^2=\mathrm{Tr}\,A^2 .$$

It is a penalty calculation of strength $U/2$, not an exact constraint. Hybridisation, or a projector whose shape does not match the occupied orbital, can keep $n$ away from $m$, and as $U\to0$ the target loses its hold. The identity includes off-diagonal elements. The potential $U(\tfrac12-m)$ was tested against numerical slopes of the correction plus penalty for random symmetric $5\times5$ matrices.

Off-diagonal elements carry the orbital's orientation. One electron in $(|1\rangle+|2\rangle)/\sqrt2$ has all four elements of its $2\times2$ matrix equal to $\tfrac12$; the diagonal alone would describe an equal mixture. If the projectors are changed to $|\phi'_\mu\rangle=\sum_\nu R_{\mu\nu}|\phi_\nu\rangle$ with $R$ orthogonal, the target must become $RmR^T$.

For a correction with separate Coulomb and exchange parameters, write its quadratic part as $-\tfrac12(n,Wn)$, with $W$ a symmetric linear map. The same cancellation occurs with the penalty $\tfrac12(n-m,W(n-m))$. The descent argument below then needs $W$ to be positive semidefinite.

## Why the release goes downhill

Let $\rho_0$ be the imposed solution. At update $k$, set $m=n_k$ and solve again to obtain $\rho_{k+1}$. Suppose the inner solution does not have a higher $G$ than its starting density. Then

$$E_{k+1}+\frac U2\sum\|n_{k+1}-n_k\|^2
=G[\rho_{k+1};n_k]\le G[\rho_k;n_k]=E_k .$$

The last equality holds because the distance from $n_k$ to itself is zero. Hence

$$E_k-E_{k+1}\ge\frac U2\sum\|n_{k+1}-n_k\|^2 .$$

If $E$ is bounded below, adding these inequalities shows that the changes of $n$ tend to zero. At a fixed point $m=n$, the potential is the ordinary one and the penalty has gone. An extrapolating inner solver does not guarantee the condition on $G$, so the inequality should be monitored.

The speed follows from an expansion about a fixed point. Let $\kappa$ be the vector of orbital rotations, $H$ the Hessian of $E$, and $J=\partial n/\partial\kappa$. To second order, each update minimises

$$\frac12\kappa^TH\kappa+\frac U2\|J(\kappa-\kappa_k)\|^2 .$$

Setting the derivative to zero gives $(H+UJ^TJ)\kappa_{k+1}=UJ^TJ\kappa_k$. For a mode $v$ of this iteration, put $h=v^THv$ and $b=\|Jv\|^2$. Projection on $v$ gives its factor per update,

$$\lambda=\frac{Ub}{h+Ub}.$$

At a minimum $h>0$, so $0\le\lambda<1$ and the error shrinks. If $h<0$ but $h+Ub>0$, then $\lambda>1$: the update leaves the saddle, but slowly when $|h|\ll Ub$. If $h+Ub<0$, the point is not a minimum of $G$ either, and this factor does not describe the escape: the inner solver must itself leave the saddle, which it may fail to do if symmetry holds it there.

## Testing for a minimum

Let $i,j$ label occupied and $a,b$ empty real orbitals of one spin. A small rotation changes them by

$$\delta C_i=\sum_a\kappa_{ai}C_a,\qquad \delta C_a=-\sum_i\kappa_{ai}C_i .$$

The minus sign preserves orthogonality. With $D=\sum_iC_iC_i^T$ and Fock matrix $F=\partial E/\partial D$,

$$dE=\mathrm{Tr}(F\,dD)=2\sum_{ai}F_{ai}\kappa_{ai},$$

so the gradient is $g_{ai}=2F_{ai}$. Rotating the orbitals and the Fock matrix together gives

$$dg_{ai}=2\left[\sum_bF_{ab}\kappa_{bi}-\sum_j\kappa_{aj}F_{ji}+(\delta F)_{ai}\right].$$

At a stationary point the coefficients of $\kappa$ form the Hessian. The first two terms are symmetric because $F$ is symmetric. The last is symmetric because $\delta F$ comes from second derivatives of $E$, provided these exist. An asymmetric numerical matrix therefore signals an inconsistent potential, a singular functional or inadequate differences.

All eigenvalues must be positive. This establishes a minimum against real, collinear rotations at fixed spin projection. Complex orbitals and noncollinear spins need their own test.

## Scheme

```
choose U, projectors, geometry, basis, grid; keep them fixed
list target matrices m; remove symmetry copies
for each target m:
    D = common unbiased density
    D = solve SCF with potential U(1/2 - m)
    repeat:
        n_old = occupations(D);  E_old = E(D)
        D = solve SCF with potential U(1/2 - n_old)
        dn = occupations(D) - n_old
        require E_old - E(D) >= (U/2) sum ||dn||^2 - tolerance
    until max|dn| is small
    compare final occupations with m
    find lowest Hessian eigenvalue
    if negative: displace along its eigenvector, release and test again
    store E(D), without penalty
merge duplicates; rank by E
repeat the ranking for other U, basis and grid
```

If the lattice is allowed to relax, relax it separately for each target while the target is still imposed, then release electrons and lattice together. Relaxing only the stored states can miss a minimum that the rigid release has already lost.

**Cost.** One target costs one imposed solution plus the inner solutions of the release, each started from the previous density. The chain below needs three per target, but a mode with $\lambda$ close to 1 can need a hundred or more. The occupation algebra adds little to a Fock build. The number of targets is the real expense: $p$ choices on each of $s$ sites give $p^s$ combinations before symmetry, so five choices on four sites give 625. A full Hessian by central differences needs two Fock builds per rotation. The chain below has 2 spins × 2 occupied × 6 empty orbitals = 24 rotations, hence 48 builds. For large systems an iterative eigensolver needs only products of the Hessian with a vector, at two builds each.

## Worked example: a hydrogen chain

Four hydrogen atoms lie on a line with an imposed spacing of 0.25 nm. This is not an equilibrium structure; it provides well-separated spin patterns. The base functional is the local spin-density approximation (LSDA), with Slater exchange and Perdew–Wang correlation. The basis is 6-31G, $U=4$ eV, and the projectors are orthogonalised STO-3G 1s functions. Each site matrix is then a single number per spin.

With one electron per site and two electrons of each spin, there are six patterns, or three after removing a global spin flip. Write U and D for up and down. All three runs start from the same unpolarised density, so the imposed potential alone selects the pattern.

| Pattern | Imposed $E$ (eV) | Penalty (eV) | Released $E$ (eV) | Relative $E$ (eV) |
|---|---|---|---|---|
| UDUD | −51.7412 | 0.0167 | −51.7416 | 0 |
| UDDU | −51.6513 | 0.0137 | −51.6515 | 0.090 |
| UUDD | −51.5602 | 0.0113 | −51.5604 | 0.181 |

The penalty identity can be seen at the imposed UUDD solution. Along the gradient of $E$, the slope of $E$ alone is 0.115 eV/rad, while that of $E$ plus penalty is $1.2\times10^{-6}$ eV/rad. The imposed state is stationary for $G$ and not for $E$.

The size of the penalty follows from the occupations. The released UUDD state has up occupations 0.9661, 0.9586, 0.0075 and 0.0000, and the down values are their mirror image. The squared distance from the target is

$$2\left(0.0339^2+0.0414^2+0.0075^2\right)=0.0058 .$$

Multiplication by $U/2=2$ eV gives 0.0117 eV. The imposed state, held slightly closer to the target, has 0.0113 eV. Most of this distance comes from the projector, since the STO-3G 1s is more compact than the orbital of a nearly free atom. With projectors of atomic 1s shape the first two occupations become 0.998 and 0.991, and the same term falls to 0.0006 eV.

Release lowers the energies by only 0.0002 to 0.0004 eV, in three updates each. Leaving the penalty in the ranking would do more harm. The UDDU gap would be

$$(-51.6513+0.0137)-(-51.7412+0.0167)=0.087\ \text{eV},$$

about 4% below the released value; with projectors of atomic 1s shape the error is under 2%. Every update satisfied the descent inequality to within $10^{-6}$ eV, and an ordinary self-consistency loop started from each imposed state gave the same energy to within $10^{-5}$ eV.

The lowest Hessian eigenvalues are 14.4, 13.9 and 13.2 eV/rad² for UDUD, UDDU and UUDD. All three are minima within the tested class. The nonmagnetic solution has −11.7 eV/rad², a value reproduced by second differences of the energy, so it is a saddle. It survives because equal spin densities produce equal Fock matrices, and the iteration has no reason to break the symmetry.

The correction probably supplies most of its 4.78 eV. Each of the eight occupation numbers contributes $(U/2)n(1-n)$, at most 0.5 eV, which gives at most 4 eV in total. This is nearly reached if all are close to one half, as expected for one unpolarised electron per site. For UDUD the printed occupations give 0.43 eV.

### Reading the ranking

UDUD, UDDU and UUDD have three, two and one unlike neighbouring pairs. The all-up state has none and lies 0.277 eV above UDUD. Successive losses of an unlike pair cost 0.090, 0.091 and 0.095 eV, so a nearest-neighbour spin model describes the energies well.

The order is the same at the other two values of $U$ examined, but the gaps are not. The UDDU gap is 0.126 eV at $U=2$ eV and 0.068 eV at $U=6$ eV, which is 40% above and 25% below the value at 4 eV. A finer grid, with densities held fixed, leaves both gaps unchanged to 0.0001 eV. The cc-pVDZ basis, with the states solved again, changes them by less than 1%, but this does not show convergence: 6-31++G raises them by 4 to 5%, while aug-cc-pVDZ and cc-pVTZ lower them by 1 to 2%. Projectors of atomic 1s shape lower them by about 5%. The order is unchanged in all these cases. The choice of $U$ is the largest of these uncertainties, and at fixed $U$ the gaps hold only to a few per cent.

### What a single determinant leaves out

The three solutions have $\langle S^2\rangle$ between 1.91 and 1.97, whereas the full configuration-interaction ground state in the same basis is a singlet with zero. Its quintet–singlet gap is 0.438 eV, against 0.277 eV between the all-up and UDUD determinants.

The spin model $J\sum\mathbf S_i\cdot\mathbf S_{i+1}$ predicts the ratio of these gaps if $J$ is the same in both calculations. For collinear determinants each of the three bonds changes from $-J/4$ to $+J/4$, so the gap is $3J/2$. For the true singlet, use as basis the states in which pairs (1,2) and (3,4) are both singlets or both triplets. The two outer bonds contribute $-3J/2$ and $+J/2$. The middle bond has diagonal elements 0 and $-J/2$. Within the singlet space its eigenvalues are $-3J/4$ and $J/4$, whose product $-3J^2/16$ fixes the squared off-diagonal element at $3J^2/16$. The total matrix has diagonal elements $-3J/2$ and 0, so

$$\epsilon^2+\frac{3J}{2}\epsilon-\frac{3J^2}{16}=0,\qquad
\epsilon_0=-\left(\frac34+\frac{\sqrt3}{2}\right)J .$$

The quintet has energy $3J/4$, and the gap is $(3+\sqrt3)J/2=2.37J$. The predicted ratio to the determinant gap is 1.58, as computed. This also means that $J$ is nearly equal in the two calculations, about 0.185 eV. That agreement belongs to $U=4$ eV, which was not fitted to it; at 2 and 6 eV the ratio is 1.12 and 2.12. It also belongs to the small basis. The exact singlet–triplet gap of a hydrogen pair at this distance rises from 0.183 eV in 6-31G to 0.211 eV in aug-cc-pVTZ, about 15%, while the determinant gap moves by less than 1% in aug-cc-pVDZ and cc-pVTZ.

The same model warns about noncollinear spins. For classical spins of length $\tfrac12$, a bond has energy $(J/4)\cos\theta$, and in an open chain the bond angles are independent. A parallel bond is then a maximum for $J>0$. The model predicts that UDDU and UUDD, which contain parallel bonds, become unstable once spins may turn. The Hessian of the same functional against real spin-flip rotations agrees: its lowest eigenvalues are −0.21 eV/rad² for UDDU and −0.30 eV/rad² for UUDD, while UDUD has only the zero mode of a global spin rotation and positive values.

## Failure mode: a self-consistent maximum

Consider one electron in two orbitals of one site, with energies 0 and $\Delta$. Let $\theta$ be its angle from the upper orbital. Since $n^2=n$ for every $\theta$, the correction vanishes and

$$E(\theta)=\Delta\cos^2\theta .$$

The upper orbital is a maximum. Yet with that orbital occupied, the level energies are $U/2$ for the empty lower orbital and $\Delta-U/2$ for the occupied upper one. For $U>\Delta$ the occupied level lies lower, so the state is self-consistent and passes an aufbau check.

Now tilt the orbital to $(\delta,1)$ with $\delta\ll1$. To first order $n_{12}=\delta$, and the Hamiltonian has $H_{12}=-U\delta$ and $H_{11}-H_{22}=U-\Delta$. The new occupied vector $(\delta',1)$ obeys $(H_{11}-H_{22})\delta'+H_{12}=0$, hence

$$\frac{\delta'}{\delta}=\frac{U}{U-\Delta}.$$

This agrees with the general factor $\lambda$: here $h=-2\Delta$, and $\|dn\|^2=2\delta^2$ gives $b=2$.

Take $U=4$ eV, $\Delta=0.2$ eV and $\delta=10^{-4}$. The factor is 1.053. The first energy change is

$$-0.2\times10^{-8}\times(1.0526^2-1)=-2.2\times10^{-10}\ \text{eV},$$

so a threshold of $10^{-6}$ eV would declare convergence at once. Half the electron has moved to the lower orbital only after 180 iterations.

### When the lattice makes it a minimum

Let a distortion $Q$ couple to $q=n_{22}-n_{11}=\cos2\theta$ through $\tfrac12kQ^2-gQq$. Minimising over $Q$ gives $Q=gq/k$ and the energy $-E_{JT}q^2$, with $E_{JT}=g^2/2k$. Near the upper orbital $q^2\approx1-4\theta^2$, so

$$E\approx\Delta-E_{JT}+(4E_{JT}-\Delta)\theta^2 .$$

The upper orbital becomes a minimum when $E_{JT}>\Delta/4$, here 0.05 eV. Now $h=8E_{JT}-2\Delta$, and the factor becomes $U/(U-\Delta+4E_{JT})$. For $E_{JT}=0.1$ eV it is 0.952, and the tilt decays. An orbital target on a rigid, undistorted lattice can therefore miss a minimum that exists once the ions respond.

### Relation to a real oxide

These parameters are rough values in the regime of a Ti³⁺ electron in TiO₂, an oxide studied for memory cells. They are not a calculation of that material, and the hydrogen gaps do not transfer to it. With only these two orbitals, a rough spin-orbit strength of 0.02 eV shifts their splitting by 0.001 eV; a third orbital close in energy to the upper one reverses the shift and enlarges it, to −0.003 eV when it lies 0.02 eV higher and to −0.009 eV when the two are degenerate. Hopping is a more serious omission. For a rough $t=0.2$ eV the scale $2t^2/U$ is only 0.02 eV, but it applies between two singly occupied sites. An extra electron in TiO₂ has empty Ti⁴⁺ neighbours, and moving to one of them costs no Hubbard energy $U$. The relevant hopping is then $t$ itself, which is as large as $\Delta$, so the one-site model applies only if lattice relaxation or a defect already localises the electron. At 358 K, $k_BT=0.031$ eV, so thermal occupation of a state 0.2 eV higher is small but not zero. The rigid lattice is another serious assumption: in the one-mode model, a relaxation energy of 0.1 eV changes a maximum into a minimum. That minimum is shallow. The energy $\Delta(1+q)/2-E_{JT}q^2$ is highest at $q=\Delta/4E_{JT}$, which gives a barrier of $(E_{JT}-\Delta/4)^2/E_{JT}=0.025$ eV. This is below $k_BT$ at 358 K, so the minimum would not reliably hold the electron at that temperature. A second mode that mixes the two orbitals works against this. If its relaxation energy is $E'$, it adds $-E'\sin^22\theta\approx-4E'\theta^2$, and the condition becomes $E_{JT}-E'>\Delta/4$. The model therefore does not show that a real ion has this minimum. A real ion also has a third $t_{2g}$ orbital, so the full Hessian, including the distortions, is needed.

## Other failure modes

**The target is lost.** No minimum need exist near a chosen $m$. The released state must be labelled by its final occupations.

**The search is incomplete.** Up to a global spin flip, the three hydrogen targets exhaust the collinear patterns with one electron per site and two electrons of each spin. They do not cover charge-disproportionated states or other spin projections. The lowest state found is an upper bound on the global minimum of the same discretised functional.

**The curvature is unreliable.** At the UUDD density the LSDA Hessian is symmetric to $6\times10^{-5}$ eV/rad². The same differences with a PBE potential leave an asymmetry of 0.26 eV/rad². Its origin was not isolated, so no stability claim is made here for PBE.

**Energies are not comparable.** A change of $U$ or of projectors changes the functional itself. Rankings may be compared between such settings, but total energies may not be mixed. The complete values are in the numerical output below.

## Calculated quantities

```
H4 spacing: 0.250 nm; U: 4.00 eV
LSDA+U, 6-31G, basis functions: 8
UUDD Hessian asymmetry, explicit LSDA: 5.98e-05 eV/rad^2
UUDD Hessian asymmetry, packaged LSDA: 5.98e-05 eV/rad^2
UUDD Hessian asymmetry, packaged PBE: 2.56e-01 eV/rad^2
UUDD imposed E: -51.56021 eV; penalty: 0.01131 eV
UUDD slopes E, E+penalty: 0.11545, 1.2e-06 eV/rad
UUDD released E: -51.56039 eV; updates: 3
UUDD release lowering: 0.00017 eV
UUDD up occupations: 0.9661 0.9586 0.0075 0.0000
UUDD down occupations: 0.0000 0.0075 0.9586 0.9661
UUDD lowest Hessian: 13.214 eV/rad^2; <S^2>: 1.968
UDUD imposed E: -51.74115 eV; penalty: 0.01672 eV
UDUD slopes E, E+penalty: 0.15592, 1.3e-06 eV/rad
UDUD released E: -51.74160 eV; updates: 3
UDUD release lowering: 0.00044 eV
UDUD up occupations: 0.9582 0.0147 0.9510 0.0070
UDUD down occupations: 0.0070 0.9510 0.0147 0.9582
UDUD lowest Hessian: 14.400 eV/rad^2; <S^2>: 1.907
UDDU imposed E: -51.65126 eV; penalty: 0.01367 eV
UDDU slopes E, E+penalty: 0.13231, 1.2e-06 eV/rad
UDDU released E: -51.65152 eV; updates: 3
UDDU release lowering: 0.00026 eV
UDDU up occupations: 0.9585 0.0071 0.0071 0.9585
UDDU down occupations: 0.0075 0.9585 0.9585 0.0075
UDDU lowest Hessian: 13.938 eV/rad^2; <S^2>: 1.937
Rank 1: UDUD, relative E: 0.0000 eV
Rank 2: UDDU, relative E: 0.0901 eV
Rank 3: UUDD, relative E: 0.1812 eV
Nonmagnetic relative E: 4.7754 eV
Nonmagnetic lowest Hessian: -11.734 eV/rad^2
Same from energy differences: -11.733 eV/rad^2
U=2.0 eV, gaps UDDU, UUDD: 0.1263, 0.2547 eV
U=6.0 eV, gaps UDDU, UUDD: 0.0675, 0.1357 eV
Finer grid, gaps UDDU, UUDD: 0.0901, 0.1812 eV
cc-pVDZ, gaps UDDU, UUDD: 0.0905, 0.1828 eV
LSDA+U all-up minus best: 0.2765 eV
Full CI quintet minus singlet: 0.4375 eV
Full CI ground <S^2>: 0.000
Ti3+-like rough splitting: 0.200 eV; relaxation: 0.100 eV
Initial tilt: 1.0e-04 rad
Tilt factor, rigid lattice: 1.05263
Tilt factor, relaxed lattice: 0.95238
First energy change, rigid: -2.16e-10 eV
Iterations to half transfer, rigid: 180
Relaxation needed for a minimum: 0.050 eV
Rough spin-orbit: 0.020 eV; splitting shift: 0.00100 eV
Rough hopping: 0.200 eV; exchange 2t^2/U: 0.0200 eV
Thermal energy at 358 K: 0.0309 eV
```
